\section*{The dimer method: finding a surface-reaction saddle from paired forces}

\section{Why following the force fails}

The rate of a surface reaction depends exponentially on the energy of the saddle between reactant and product. A search that follows the force misses that saddle unless it starts exactly on a path leading into it: the force points downhill, and a saddle is a maximum along one direction. Take the dimensionless energy
\begin{equation}
V=\tfrac12 x^2+2xy+\tfrac12y^2,\qquad
H=\begin{pmatrix}1&2\\2&1\end{pmatrix},\qquad F=-HR,
\end{equation}
with $R=(x,y)$. The saddle is the origin. From $R=(0.3,0.1)$ the force is $F=(-0.5,-0.7)$, and a step $0.25F$ leads to $(0.175,-0.075)$. The sum $x+y$ has shrunk from $0.4$ to $0.1$, but the difference $x-y$ has grown from $0.2$ to $0.25$. Repeated steps run away along $(1,-1)$.

The cure is to find this direction and reverse the force along it. The dimer method does so without constructing the Hessian $H$.

\section{One dimer step by hand}

Place two images at $R\pm\Delta N$, with unit axis $N=(1,0)$ and $\Delta=0.1$. They sit at $(0.4,0.1)$ and $(0.2,0.1)$, where
\begin{equation}
F_+=(-0.6,-0.9),\qquad F_-=(-0.4,-0.5).
\end{equation}
Their mean is $(-0.5,-0.7)$, the force at the midpoint. Their difference gives
\begin{equation}
\frac{F_--F_+}{2\Delta}=\frac{(0.2,0.4)}{0.2}=(1,2)=HN .
\end{equation}
The curvature along the axis is $C=N\cdot HN=1$. The remainder, $HN-CN=(0,2)$, has length $b=2$ and direction $T=(0,1)$. Curvature rises if $N$ turns towards $T$, so the axis must turn the other way.

The angle requires one more orientation. At $45^\circ$ the axis is $(1,1)/\sqrt2$, and a second pair of forces gives $C(45^\circ)=3$. With the formula derived below,
\begin{equation}
a=C(0)-C(45^\circ)+b=1-3+2=0,
\end{equation}
and the least curvature lies where $2\phi=-90^\circ$. The new axis is $N=(1,-1)/\sqrt2$, with $C=-1$: the unstable direction.

Now reverse the force along it. Since $F\cdot N=0.2/\sqrt2$,
\begin{equation}
F^\dagger=F-2(F\cdot N)N=(-0.5,-0.7)-(0.2,-0.2)=(-0.7,-0.5).
\end{equation}
The step $0.25F^\dagger$ leads to $(0.125,-0.025)$. The sum is again $0.1$, but the difference has fallen from $0.2$ to $0.15$. Both now shrink.

\section{What the two forces measure}

Let $V(R)$ be smooth in $n$ Cartesian coordinates, with $F=-\nabla V$. Subscripts on $V$ denote derivatives, and repeated indices are summed. Taylor expansion at fixed $N$ gives
\begin{align}
F_{\pm,i}={}&-V_i\mp\Delta V_{ij}N_j-\frac{\Delta^2}{2}V_{ijk}N_jN_k\nonumber\\
&\mp\frac{\Delta^3}{6}V_{ijkl}N_jN_kN_l+O(\Delta^4).
\end{align}
Odd terms cancel in the sum and even terms in the difference:
\begin{align}
\bar F\equiv\frac{F_++F_-}{2}&=F-\frac{\Delta^2}{2}\nabla(N\cdot HN)+O(\Delta^4),\label{mean}\\
N\cdot\frac{F_--F_+}{2\Delta}&=N\cdot HN+\frac{\Delta^2}{6}V^{(4)}_N+O(\Delta^4).\label{curv}
\end{align}
Here $V^{(4)}_N$ is the fourth derivative along $N$. On a quadratic surface both corrections vanish, as in the hand example.

\section{Rotation to the softest mode}

Minimize $C=N\cdot HN$ subject to $N\cdot N=1$. With a multiplier $\mu$, setting the derivative of $N\cdot HN-\mu(N\cdot N-1)$ to zero gives $HN=\mu N$. Every eigenvector is therefore stationary. To see which is a minimum, tilt eigenvector $e_k$ towards $e_j$ by an angle $\theta$:
\begin{equation}
C=\lambda_k\cos^2\theta+\lambda_j\sin^2\theta
=\lambda_k+(\lambda_j-\lambda_k)\sin^2\theta .
\end{equation}
If any $\lambda_j<\lambda_k$, this tilt lowers $C$. With $\lambda_1<\lambda_2\le\dots$, only $e_1$ is a minimum. A starting axis with no component along $e_1$ is an exceptional case: $HN$ then has none either, so on a quadratic surface exact arithmetic never supplies one. On other surfaces the finite-length terms in the force difference may do so.

For one rotation, set $N(\phi)=N\cos\phi+T\sin\phi$, where $T$ is the unit vector along $HN-CN$. Then $b=T\cdot HN=|HN-CN|$, and
\begin{align}
C(\phi)&=C(0)\cos^2\phi+2b\sin\phi\cos\phi+C_T\sin^2\phi\nonumber\\
&=c+a\cos2\phi+b\sin2\phi,
\end{align}
with $C_T=T\cdot HT$, $c=[C(0)+C_T]/2$ and $a=[C(0)-C_T]/2$. Since $C(0)=c+a$ and $C(45^\circ)=c+b$, subtraction gives
\begin{equation}
a=C(0)-C(45^\circ)+b .
\end{equation}
The oscillating part has amplitude $\rho=\sqrt{a^2+b^2}$. It reaches $-\rho$ when $\cos2\phi=-a/\rho$ and $\sin2\phi=-b/\rho$, so
\begin{equation}
2\phi=\operatorname{atan2}(-b,-a),\qquad C_{\min}=c-\rho .
\end{equation}
In more than two dimensions this is the minimum in one plane. The rotation is repeated, with a new $T$, until $b$ is negligible. Each orientation needs two forces, so a complete search uses many pairs.

\section{Translation, and what it guarantees}

After rotation, move the midpoint by $R\to R+\alpha F^\dagger$, with
\begin{equation}
F^\dagger=\begin{cases}F-2(F\cdot N)N,&C<0,\\-(F\cdot N)N,&C\ge0.\end{cases}
\end{equation}
The second line moves the dimer uphill along its softest mode. This is meant to take it out of a convex region, but it need not succeed, as a later example shows.

Near a stationary point $R_*$ write $d=R-R_*$, so that $F=-Hd$ to first order. The axis also changes with $R$, but that change multiplies $F$, which is already first order, and so drops out. It is assumed that $\lambda_1$ is separate from $\lambda_2$ and that no eigenvalue is zero. If $\lambda_1<0$, the components of $F^\dagger$ along the eigenvectors are
\begin{equation}
F_1^\dagger=\lambda_1d_1,\qquad F_i^\dagger=-\lambda_id_i\quad(i\ge2).
\end{equation}
The first component pulls inwards. The others do so if and only if every $\lambda_i$ with $i\ge2$ is positive. Small steps are thus attracted to first-order saddles and repelled by points with two or more unstable directions. At a minimum the drag rule gives $F_1^\dagger=+\lambda_1d_1$ with $\lambda_1>0$, which repels.

For a finite step, $d_i$ is multiplied by $1-\alpha|\lambda_i|$ near the saddle. Convergence needs $\alpha<2/\max_i|\lambda_i|$, and the slowest component sets the final contraction,
\begin{equation}
q=\max_i\bigl|1-\alpha|\lambda_i|\bigr| .\label{contract}
\end{equation}

This guarantee is local. Moreover, $F^\dagger=0$ does not by itself signal success. For $V=\tfrac12x^2+2y^2$ at $(0,0.1)$, the softest axis is $x$ and $F=(0,-0.4)$; the drag force vanishes although $F$ does not. Convergence to a saddle requires a vanishing unmodified force together with $C<0$; in practice one tests $\bar F$, which differs from $F$ by $O(\Delta^2)$. Both also hold at a point with two or more unstable directions; to exclude one, check that the second-lowest curvature is positive.

Using $\bar F$ as the midpoint force displaces the result slightly. Setting (\ref{mean}) to zero at $R_*+\delta$ gives $-H\delta-\tfrac12\Delta^2\nabla(N\cdot HN)=0$, hence
\begin{equation}
\delta=-\frac{\Delta^2}{2}H^{-1}\nabla(N\cdot HN).\label{shift}
\end{equation}

\section{A hydrogen transfer in three coordinates}

Consider a toy model of hydrogen transfer from adsorbed ammonia to a surface methyl group, a step that forms methane in atomic layer deposition of GaN. The departure of the methane is not modelled. The coordinates $r=(x,y,z)$ are hydrogen transfer, heavy-group exchange and methyl tilt. Two harmonic states are coupled by $W=1$ eV:
\begin{align}
V_1&=\tfrac12r\cdot K_1r,\qquad V_2=-0.4\,\mathrm{eV}+\tfrac12(r-s)\cdot K_2(r-s),\nonumber\\
V&=\frac{V_1+V_2}{2}-\sqrt{h^2+W^2},\qquad h=\frac{V_1-V_2}{2}.
\end{align}
Here $s=(0.04,0.12,0.03)$ nm. The diagonals of $K_1$ and $K_2$ are $(2000,1000,1500)$ and $(2200,900,1300)$ eV/nm$^2$. Both have $xy$ element $-100$ eV/nm$^2$ and no other coupling.

This surface allows a reference solution without a dimer. Differentiation gives
\begin{equation}
\nabla V=(1-w)K_1r+wK_2(r-s),\quad
w=\frac12\left(1+\frac{h}{\sqrt{h^2+W^2}}\right).
\end{equation}
Setting it to zero at a given $w$ yields $r(w)=[(1-w)K_1+wK_2]^{-1}wK_2s$. Inserting this into the definition of $w$ leaves one scalar equation. A numerical scan with bracketed root finding gives three solutions: a reactant, a product, and a saddle at $(0.02009,0.05477,0.01339)$ nm. The saddle eigenvalues are $-3534$, $1349$ and $1920$ eV/nm$^2$.

\subsection{One rotation with numbers}

At this saddle, with $\Delta=0.001$ nm and $N=(0,1,0)$, the forces give $C(0)=-2034.3$, $b=2355.8$ and $C(45^\circ)=1444.6$ eV/nm$^2$. Therefore
\begin{align}
a&=-2034.3-1444.6+2355.8=-1123.1\ \mathrm{eV/nm^2},\nonumber\\
\phi&=\tfrac12\operatorname{atan2}(-2355.8,1123.1)=-32.26^\circ .
\end{align}
The curvature measured on the new axis is $-3517$ eV/nm$^2$, already close to the lowest eigenvalue. Further rotations remove the part of the error that lies outside this plane.

\subsection{The search}

The search starts $0.015$ nm from the reactant along $y$, with $\alpha=1/4000$ nm$^2$/eV and steps capped at $0.01$ nm. Energies $E$ are relative to the reactant.
\begin{center}
\begin{tabular}{rrrr}
move & $E$ (eV) & $C$ (eV/nm$^2$) & $|\bar F|$ (eV/nm)\\
0 & 0.106 & 888 & 14.2\\
4 & 0.494 & 634 & 28.5\\
6 & 0.928 & $-475$ & 32.1\\
8 & 1.100 & $-3376$ & 8.26\\
20 & 1.089 & $-3523$ & 0.036
\end{tabular}
\end{center}
The curvature is first negative at move 6, where full reversal takes over. At move 8 the energy exceeds the saddle value, $1.089$ eV. Near the saddle $V-V_*=\tfrac12\sum_i\lambda_id_i^2$, so displacement along the stable modes raises the energy; the following moves relax it.

After 63 moves and 1044 force evaluations, $|\bar F|$ is below $10^{-9}$ eV/nm, far tighter than the barrier requires. It is the mean force that vanishes: the true force at this point is $0.02$ eV/nm, roughly $|\lambda_1|$ times the displacement (\ref{shift}) evaluated below. The slowest mode has $|\lambda|=1348.7$ eV/nm$^2$, so (\ref{contract}) predicts $q=1-1348.7/4000=0.663$, equal to the ratio of the last two forces. Displacing the result by $\pm0.002$ nm along its axis and following the ordinary force leads to the reactant on one side and the product on the other. This establishes which minima the saddle joins.

The finite dimer length matters little here. The fourth-derivative term in (\ref{curv}) predicts a curvature error of $10.9$ eV/nm$^2$ at the saddle, and the image forces give $10.8$, or $0.3\%$ of $|\lambda_1|$. Equation (\ref{shift}) predicts a displacement of $5.9\times10^{-6}$ nm, as found. Doubling $\Delta$ from $0.0005$ to $0.001$ nm multiplies it by $4.01$, consistent with the $\Delta^2$ law.

\section{The softest mode is not always the reaction}

Reduce the tilt stiffness to $300$ eV/nm$^2$ in both states, keeping the other parameters. A saddle still exists, $0.975$ eV above the reactant. Start from the new reactant displaced by $-0.01$ nm in tilt. Tilt is now the softest mode, and the drag follows it: after 45 moves the tilt is $-0.224$ nm, the energy is $7.56$ eV and $C$ has never been negative. The tilt energy alone, $\tfrac12(300)(0.224)^2=7.5$ eV, accounts for almost all the climb. Failure from one start is no evidence that a saddle is absent.

The softest direction also depends on the coordinates. In mass-weighted coordinates $q_i=\sqrt{m_i}\,r_i$, the Hessian becomes $M^{-1/2}HM^{-1/2}$, where $M$ is the diagonal mass matrix. This invertible change of variables preserves the stationary points and the number of negative eigenvalues, but not the eigenvectors. For masses of 1, 8 and 15 u, the softest direction at the saddle, converted back to $r$, differs by $29^\circ$ from the unweighted one. The saddle is the same.

\section{From saddle to rate}

Let $\omega_i^2$ be the positive eigenvalues of the mass-weighted Hessian, and $E_b$ the barrier. Classical transition-state theory assumes thermal equilibrium in the reactant and no recrossing of the plane through the saddle normal to the unstable mode. The one-way flux through that plane is
\begin{equation}
k=\sqrt{\frac{k_BT}{2\pi}}\,
\frac{\int_{\rm plane}e^{-V/k_BT}\,d^{\,n-1}q}{\int_{\rm well}e^{-V/k_BT}\,d^{\,n}q}.
\end{equation}
In the harmonic approximation each mode contributes $\sqrt{2\pi k_BT}/\omega_i$. The well has one more such factor than the plane, so the temperature cancels from the prefactor:
\begin{equation}
k=\frac{1}{2\pi}\frac{\prod_{i=1}^{n}\omega_i^{\rm min}}{\prod_{i=2}^{n}\omega_i^{\rm saddle}}e^{-E_b/k_BT}.
\end{equation}
The vibrational quanta are $0.0644$, $0.0703$ and $0.2878$ eV at the reactant, and $0.0631$ and $0.2231$ eV at the saddle. They give a prefactor of $2.24\times10^{13}$ s$^{-1}$. At 700 K, $k_BT=0.0603$ eV and
\begin{equation}
k=2.24\times10^{13}\,e^{-1.089/0.0603}\approx3\times10^5\ \mathrm{s^{-1}} .
\end{equation}

Numerical integration of the flux formula on grids lowers this by $0.6\%$, the anharmonic effect in this model. Quantum effects are larger. A bound mode with $u=\hbar\omega/k_BT$ has quantum partition function $1/[2\sinh(u/2)]$ instead of the classical $1/u$. The resulting saddle-to-reactant correction is $1.43$, zero-point energy included. For an inverted parabola with quantum $\hbar\omega_b=0.168$ eV, averaging the transmission probability $[1+e^{-2\pi\epsilon/\hbar\omega_b}]^{-1}$ over thermal energies $\epsilon$ measured from the barrier top gives $(u_b/2)/\sin(u_b/2)=1.41$, with $u_b=\hbar\omega_b/k_BT$. This expression diverges at 310 K and cannot be used there or below. It is also unreliable just above that temperature, where energies far below the barrier top contribute strongly and a real barrier is no longer parabolic. Together the two factors double the rate at 700 K.

The parameters are round numbers chosen for illustration. They are not fitted to GaN deposition, and the rate is not a prediction for it. The largest reactant quantum, $0.29$ eV, is low for an N--H stretch, which is roughly $0.4$ eV. A real surface also has moving substrate atoms, neighbouring adsorbates and competing ammonia desorption, all absent here. Their effect on the barrier cannot be obtained from this model, but a shift of $0.1$ eV would change the 700 K rate by a factor of $5$, so the accuracy of the forces and the choice of surface model matter more here than the dimer length. This factor also exceeds the combined quantum corrections of this parameter set, but that ordering need not hold for a real hydrogen transfer. Here the hydrogen coordinate makes up only about a fifth (squared component) of the mass-weighted unstable mode. Doubling both $xx$ stiffnesses brings the largest reactant quantum to $0.41$ eV, raises the bound-mode factor to $3.3$ and $\hbar\omega_b$ to $0.35$ eV, and moves the divergence of the parabolic formula to about 640 K, so that tunnelling at 700 K is no longer a small correction.

Numerical values quoted here were computed with a short program.
